# The silicon vacancy as a defect molecule: tetragonal distortion and negative U: verification in Python

```python
# Silicon vacancy as a four-dangling-bond defect molecule.
# Result under test: with n = 0, 1, 2 electrons in the t2 level the tetragonal
# Jahn-Teller energy is n^2*E1, E1 = 2*alpha^2/(3*K), so that
# U_eff = E(2)+E(0)-2E(1) = U - 2*E1, negative when 2*E1 > U.
# t: hopping (eV); alpha: -dt/d(distance) (eV/angstrom); K: stiffness of the
# normalised E modes (eV/angstrom^2); U_site, V_site: repulsion of two electrons
# on one site and on two sites (eV); eps: first-electron t2 energy above the
# valence band edge (eV). Distances are in angstrom, energies in eV.
from itertools import combinations
import numpy as np
from scipy.optimize import minimize, minimize_scalar
from scipy import constants as sc

t, alpha, K = 0.4, 1.0, 4.0
U_site, V_site, eps = 0.4, 0.2, 0.30
lattice = 5.43
mass_u = 28.0855

F = 2 * alpha / np.sqrt(3)
E1 = 2 * alpha**2 / (3 * K)
U = (U_site + 3 * V_site) / 4
J = (U_site - V_site) / 4
U_eff = U - 2 * E1

# ---------- geometry: atoms a, b, c, d and normalised displacement modes
S = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]], float)
R = S * lattice / 4
edge = np.linalg.norm(R[0] - R[1])
diff = R[:, None] - R[None]
UNIT = diff / (np.linalg.norm(diff, axis=2) + np.eye(4))[:, :, None]
theta = S * np.array([-1, -1, 2]) / np.sqrt(24)
epsilon = S * np.array([1, -1, 0]) / np.sqrt(8)
breathing = S / np.sqrt(12)
trig = []
for k in range(3):
    mask = np.ones(3)
    mask[k] = 0
    trig.append(S[:, [k]] * S * mask / np.sqrt(8))


def stretch(u):
    """First-order change of every edge length for displacements u."""
    return np.einsum('ijk,ijk->ij', u[:, None] - u[None], UNIT)


modes = [theta, epsilon] + trig
gram = np.array([[np.sum(p * q) for q in modes + [breathing]]
                 for p in modes + [breathing]])
assert np.allclose(gram, np.eye(6))
ST = np.array([stretch(m) for m in modes])
ST_breath = stretch(breathing)

# edge changes from true distances of displaced atoms
step = 1e-5


def length(i, j, q):
    P = R + q * theta
    return np.linalg.norm(P[i] - P[j])


def slope(i, j):
    return (length(i, j, step) - length(i, j, -step)) / (2 * step)


for i, j in combinations(range(4), 2):
    expected = -1 / np.sqrt(3) if (i, j) in [(0, 1), (2, 3)] else 0.5 / np.sqrt(3)
    assert abs(slope(i, j) - expected) < 1e-7


# ---------- one-electron model
def hopping(d, beta=0.0):
    h = -(t - alpha * d + 0.5 * beta * d**2)
    np.fill_diagonal(h, 0.0)
    return h


def filled(h, n):
    """Low-spin energy of 2+n electrons in the four levels."""
    occ = np.clip(2 + n - 2 * np.arange(4), 0, 2)
    return occ @ np.linalg.eigvalsh(h)


levels = np.linalg.eigvalsh(hopping(np.zeros((4, 4))))
assert np.allclose(levels, [-3 * t, t, t, t])
h_test = hopping(0.31 * ST[0] - 0.17 * ST[1])
assert np.allclose(h_test @ np.ones(4), -3 * t * np.ones(4))
h_tet = hopping(0.31 * ST[0])
assert np.allclose(np.linalg.eigvalsh(h_tet)[1:],
                   [t - F * 0.31, t + F * 0.155, t + F * 0.155])

reference = [filled(hopping(np.zeros((4, 4))), n) for n in range(7)]


def relax_E(n):
    """Energy gained from the undistorted molecule by relaxing both E modes."""
    def energy(q):
        d = q[0] * ST[0] + q[1] * ST[1]
        return filled(hopping(d), n) + 0.5 * K * (q @ q)
    best = 0.0
    for angle in np.arange(8) * np.pi / 4 + 0.1:
        start = 0.4 * np.array([np.cos(angle), np.sin(angle)])
        best = min(best, minimize(energy, start).fun - reference[n])
    return -best


fillings = [(0, 0, 0), (1, 0, 0), (2, 0, 0), (2, 1, 0), (2, 2, 0), (2, 2, 1), (2, 2, 2)]
gain = [relax_E(n) for n in range(7)]
for n, (p, q, r) in enumerate(fillings):
    law = E1 * (p * p + q * q + r * r - p * q - q * r - r * p)
    assert abs(gain[n] - law) < 1e-5


def relax_line(n, d_mode, stiffness, low, high, beta=0.0):
    def energy(q):
        return filled(hopping(q * d_mode, beta), n) + 0.5 * stiffness * q * q
    res = minimize_scalar(energy, bounds=(low, high), method='bounded',
                          options={'xatol': 1e-9})
    return res.fun - reference[n], res.x


Q = [relax_line(n, ST[0], K, -0.2, 1.2)[1] for n in (0, 1, 2)]
assert all(abs(Q[n] - n * F / K) < 1e-5 for n in (0, 1, 2))
gain3_tet = -relax_line(3, ST[0], K, 0.0, 1.2)[0]
assert abs(gain3_tet - 2.25 * E1) < 1e-6


# ---------- many-electron model: exact diagonalisation on four sites
def many_hop(h, count):
    dets = list(combinations(range(4), count))
    index = {det: k for k, det in enumerate(dets)}
    m = np.zeros((len(dets), len(dets)))
    for col, det in enumerate(dets):
        for k, i in enumerate(det):
            for j in range(4):
                if j != i and j in det:
                    continue
                new = list(det)
                new[k] = j
                new.sort()
                m[index[tuple(new)], col] += (-1)**(k - new.index(j)) * h[j, i]
    return m


def repulsion(up, down):
    values = []
    for du in combinations(range(4), up):
        for dd in combinations(range(4), down):
            nu = np.array([i in du for i in range(4)], float)
            nd = np.array([i in dd for i in range(4)], float)
            tot = nu + nd
            pairs = (tot.sum()**2 - tot @ tot) / 2
            values.append(U_site * (nu @ nd) + V_site * pairs)
    return np.diag(values)


REP = {s: repulsion(*s) for s in [(1, 1), (2, 1), (2, 2), (3, 1)]}


def lowest(sector, q, scale=1.0):
    h = hopping(q * ST[0])
    a, b = many_hop(h, sector[0]), many_hop(h, sector[1])
    H = np.kron(a, np.eye(len(b))) + np.kron(np.eye(len(a)), b)
    return np.linalg.eigvalsh(H + scale * REP[sector])[0]


def second_difference(pair_sector, q, scale):
    return (lowest(pair_sector, q, scale) + lowest((1, 1), q, scale)
            - 2 * lowest((2, 1), q, scale))


w = 1e-3
U_num = (second_difference((2, 2), 0.5, w) - second_difference((2, 2), 0.5, -w)) / (2 * w)
UJ_num = (second_difference((3, 1), -0.5, w) - second_difference((3, 1), -0.5, -w)) / (2 * w)
assert abs(U_num - U) < 1e-5
assert abs(UJ_num - (U - J)) < 1e-5


def exact_minimum(sector):
    def energy(q):
        return lowest(sector, q) + 0.5 * K * q * q
    grid = np.linspace(-1.2, 1.2, 97)
    q0 = grid[np.argmin([energy(q) for q in grid])]
    return minimize_scalar(energy, bounds=(q0 - 0.03, q0 + 0.03), method='bounded').fun


exact = {s: exact_minimum(s) for s in REP}
U_eff_exact = exact[(2, 2)] + exact[(1, 1)] - 2 * exact[(2, 1)]
triplet_gap = exact[(3, 1)] - exact[(2, 2)]
# tolerance: correlation beyond one configuration, of order J^2 over about 1 eV
assert U_eff_exact < 0 and abs(U_eff_exact - U_eff) < 0.02
assert abs(triplet_gap - (3 * E1 - J)) < 0.03


# ---------- charge states against the Fermi level, numerical relaxation energies
def total(n, repel):
    return n * eps + repel * n * (n - 1) / 2 - gain[n]


fermi = np.linspace(-0.1, 0.5, 60001)


def plus_window(repel):
    form = np.array([total(n, repel) - n * fermi for n in (0, 1, 2)])
    return np.mean(np.argmin(form, axis=0) == 1) * (fermi[-1] - fermi[0])


U_control = 0.40
window, window_control = plus_window(U), plus_window(U_control)
assert window == 0
assert abs(window_control - (U_control - 2 * E1)) < 1e-4
level_1 = total(1, U) - total(0, U)
level_2 = total(2, U) - total(1, U)
assert abs(level_1 - (eps - E1)) < 1e-5
assert abs(level_2 - (eps + U - 3 * E1)) < 1e-5
third = total(3, U) + total(1, U) - 2 * total(2, U)
assert abs(third - (U + 4 * E1)) < 1e-4

kB = sc.k / sc.e
fraction = {}
for T in (20.0, 77.0):
    expo = np.array([np.log(g) - (total(n, U) - n * fermi) / (kB * T)
                     for n, g in enumerate((1, 6, 3))])
    weight = np.exp(expo - expo.max(axis=0))
    fraction[T] = (weight[1] / weight.sum(axis=0)).max()
    r = np.sqrt(3) * np.exp(-abs(U_eff) / (2 * kB * T))
    assert abs(fraction[T] / (r / (1 + r)) - 1) < 0.01

# ---------- quantum nuclei: oscillator under the linear force n*F
omega = np.sqrt(K * sc.e / 1e-20 / (mass_u * sc.atomic_mass))
quantum = sc.hbar * omega / sc.e
size = 160
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
coordinate = np.sqrt(quantum / (2 * K)) * (lower + lower.T)
for n in (1, 2):
    H = np.diag(quantum * (np.arange(size) + 0.5)) - n * F * coordinate
    shift = np.linalg.eigvalsh(H)[0] - quantum / 2
    assert abs(shift + n * n * E1) < 1e-6

# ---------- neglected effects
beta = 1.0      # curvature of the hopping law, eV/angstrom^2
K_bare = K + beta   # keeps the stiffness K when only a1 is filled
curved = [relax_line(n, ST[0], K_bare, -0.2, 1.2, beta)[0] for n in (0, 1, 2)]
for n in (0, 1, 2):
    assert abs(curved[n] + (n * F)**2 / (2 * (K - n * beta / 6))) < 1e-6
U_eff_curved = U + curved[2] + curved[0] - 2 * curved[1]

breath = [relax_line(n, ST_breath, K, -2.5, 0.0)[0] for n in (0, 1, 2)]
breath_shift = breath[2] + breath[0] - 2 * breath[1]
assert abs(breath_shift + 2 * alpha**2 / (3 * K)) < 1e-6

ratio = {}
for n in (1, 2):
    base = Q[n] * ST[0]
    s = 1e-3
    curv = [(filled(hopping(base + s * m), n) + filled(hopping(base - s * m), n)
             - 2 * filled(hopping(base), n)) / s**2 for m in ST[2:]]
    ratio[n] = -min(curv) / K
K_trig = 2 * K
assert max(ratio.values()) < K_trig / K
stiff = np.array([K, K, K_trig, K_trig, K_trig])
rng = np.random.default_rng(3)
for n in (1, 2):
    def energy5(q):
        return filled(hopping(np.tensordot(q, ST, 1)), n) + 0.5 * stiff @ q**2
    found = min(minimize(energy5, rng.normal(0, 0.3, 5)).fun for _ in range(14))
    assert abs(found - reference[n] + n * n * E1) < 1e-5

# ---------- output
print(f"hopping t = {t:.2f} eV")
print(f"hopping slope alpha = {alpha:.2f} eV/angstrom")
print(f"E-mode stiffness K = {K:.2f} eV/angstrom^2")
print(f"site repulsion U_d = {U_site:.2f} eV, intersite V_d = {V_site:.2f} eV")
print(f"first-electron t2 energy eps above valence edge = {eps:.2f} eV")
print(f"lattice constant (rough) = {lattice:.2f} angstrom, edge = {edge:.2f} angstrom")
print(f"a1 level = {levels[0]:.2f} eV, t2 level = {levels[1]:.2f} eV (site energy = 0)")
print(f"force F per t2 electron = {F:.4f} eV/angstrom")
print(f"one-electron Jahn-Teller energy E1 = {E1:.4f} eV")
for n in (1, 2):
    print(f"n={n}: Q = {Q[n]:.4f} angstrom, short edges contract by {Q[n]/np.sqrt(3):.4f} angstrom")
    print(f"n={n}: t2 splitting = {1.5*F*Q[n]:.4f} eV")
for n in range(7):
    print(f"n={n}: relaxation = {gain[n]:.4f} eV = {gain[n]/E1:.3f} E1")
print(f"n=3, tetragonal only: relaxation = {gain3_tet:.4f} eV = {gain3_tet/E1:.3f} E1")
print(f"repulsion U = {U:.4f} eV, exchange J = {J:.4f} eV")
print(f"U from exact diagonalisation, first order = {U_num:.4f} eV")
print(f"U-J from exact diagonalisation, first order = {UJ_num:.4f} eV")
print(f"U_eff = U - 2 E1 = {U_eff:.4f} eV")
print(f"level (+/++) above valence edge = {level_1:.4f} eV")
print(f"level (0/+) above valence edge = {level_2:.4f} eV")
print(f"level (0/++) above valence edge = {(level_1+level_2)/2:.4f} eV")
print(f"Fermi window of V+ = {window:.4f} eV")
print(f"control U = {U_control:.2f} eV: Fermi window of V+ = {window_control:.4f} eV")
print(f"E(3)+E(1)-2E(2), J neglected = {third:.4f} eV")
for T in (20.0, 77.0):
    print(f"T = {T:.0f} K: kT = {1e3*kB*T:.3f} meV, largest V+ fraction (equal vibrational frequencies) = {fraction[T]:.2e}")
print(f"U_eff with full correlation = {U_eff_exact:.4f} eV")
print(f"triplet above singlet, n=2: exact = {triplet_gap:.4f} eV, 3E1-J = {3*E1-J:.4f} eV")
print(f"hopping curvature beta = {beta:.2f} eV/angstrom^2: U_eff = {U_eff_curved:.4f} eV")
print(f"breathing share of U at stiffness K = {breath_shift:.4f} eV")
for n in (1, 2):
    print(f"n={n}: K_T/K needed for a stable tetragonal well (independent electrons, first-order edge changes) = {ratio[n]:.3f}")
print(f"K_T/K at which global search finds the tetragonal well = {K_trig/K:.1f}")
print(f"silicon mass = {mass_u:.4f} u, vibrational quantum = {1e3*quantum:.2f} meV")
print(f"E1 / vibrational quantum = {E1/quantum:.2f}")
print("verified")
```

Running it gives:

```
hopping t = 0.40 eV
hopping slope alpha = 1.00 eV/angstrom
E-mode stiffness K = 4.00 eV/angstrom^2
site repulsion U_d = 0.40 eV, intersite V_d = 0.20 eV
first-electron t2 energy eps above valence edge = 0.30 eV
lattice constant (rough) = 5.43 angstrom, edge = 3.84 angstrom
a1 level = -1.20 eV, t2 level = 0.40 eV (site energy = 0)
force F per t2 electron = 1.1547 eV/angstrom
one-electron Jahn-Teller energy E1 = 0.1667 eV
n=1: Q = 0.2887 angstrom, short edges contract by 0.1667 angstrom
n=1: t2 splitting = 0.5000 eV
n=2: Q = 0.5774 angstrom, short edges contract by 0.3333 angstrom
n=2: t2 splitting = 1.0000 eV
n=0: relaxation = -0.0000 eV = -0.000 E1
n=1: relaxation = 0.1667 eV = 1.000 E1
n=2: relaxation = 0.6667 eV = 4.000 E1
n=3: relaxation = 0.5000 eV = 3.000 E1
n=4: relaxation = 0.6667 eV = 4.000 E1
n=5: relaxation = 0.1667 eV = 1.000 E1
n=6: relaxation = -0.0000 eV = -0.000 E1
n=3, tetragonal only: relaxation = 0.3750 eV = 2.250 E1
repulsion U = 0.2500 eV, exchange J = 0.0500 eV
U from exact diagonalisation, first order = 0.2500 eV
U-J from exact diagonalisation, first order = 0.2000 eV
U_eff = U - 2 E1 = -0.0833 eV
level (+/++) above valence edge = 0.1333 eV
level (0/+) above valence edge = 0.0500 eV
level (0/++) above valence edge = 0.0917 eV
Fermi window of V+ = 0.0000 eV
control U = 0.40 eV: Fermi window of V+ = 0.0667 eV
E(3)+E(1)-2E(2), J neglected = 0.9167 eV
T = 20 K: kT = 1.723 meV, largest V+ fraction (equal vibrational frequencies) = 5.48e-11
T = 77 K: kT = 6.635 meV, largest V+ fraction (equal vibrational frequencies) = 3.24e-03
U_eff with full correlation = -0.0856 eV
triplet above singlet, n=2: exact = 0.4538 eV, 3E1-J = 0.4500 eV
hopping curvature beta = 1.00 eV/angstrom^2: U_eff = -0.1294 eV
breathing share of U at stiffness K = -0.1667 eV
n=1: K_T/K needed for a stable tetragonal well (independent electrons, first-order edge changes) = 1.566
n=2: K_T/K needed for a stable tetragonal well (independent electrons, first-order edge changes) = 1.517
K_T/K at which global search finds the tetragonal well = 2.0
silicon mass = 28.0855 u, vibrational quantum = 24.40 meV
E1 / vibrational quantum = 6.83
verified
```
